# Independent and shared variation in summed ferroelectric memory cell currents: a program that tests the result

```python
"""Relative error of a summed column current in a ferroelectric memory array.

Result under test: for S = V * sum_k G_k with N cells,
    (std S / mean S)^2 = s^2/N + c^2 + s^2 c^2/N
s : relative standard deviation of each conductance G_k (independent cells)
c : relative standard deviation of the read voltage V (shared by all cells)
Hence s = 10 %, c = 0, N = 256 gives 0.625 %, while c is never reduced by N.
"""
import itertools
import math
import numpy as np
from scipy import constants as const


def predicted_error(n, s, c):
    return math.sqrt(s**2 / n + c**2 + s**2 * c**2 / n)


def relative_std(values, weights):
    mean = np.sum(weights * values)
    return math.sqrt(np.sum(weights * (values - mean)**2)) / mean


def brute_force_error(n, s, c):
    """Every sign pattern of n two-valued cells and a two-valued voltage."""
    sums = []
    for signs in itertools.product((-1, 1), repeat=n + 1):
        voltage = 1 + c * signs[0]
        sums.append(sum(voltage * (1 + s * e) for e in signs[1:]))
    sums = np.array(sums)
    return relative_std(sums, np.full(len(sums), 1 / len(sums)))


def binomial_error(n, s, c):
    """Same two-valued model, patterns grouped by the number of high cells."""
    high = np.arange(n + 1)
    weight = np.array([math.comb(n, k) / 2**n for k in range(n + 1)])
    total = high * (1 + s) + (n - high) * (1 - s)
    values = np.concatenate([(1 + c) * total, (1 - c) * total])
    return relative_std(values, np.concatenate([weight, weight]) / 2)


# ---------- inputs of the worked example ----------
N = 256
s = 0.10
c_small, c_large = 0.01, 0.10
V0 = 0.1            # read voltage, V
G = 1e-6            # mean cell conductance, S
I0 = G * V0
S0 = N * I0

# ---------- exact enumeration against the formula ----------
for c in (0.0, c_small, c_large):
    assert math.isclose(brute_force_error(8, s, c),
                        predicted_error(8, s, c), rel_tol=1e-9)
sizes = (1, 16, 64, 256, 1024)
table = {}
for n in sizes:
    for c in (0.0, c_small, c_large):
        table[n, c] = binomial_error(n, s, c)
        assert math.isclose(table[n, c], predicted_error(n, s, c),
                            rel_tol=1e-8)
    assert math.isclose(binomial_error(n, 0.0, c_large), c_large,
                        rel_tol=1e-8)
independent = table[N, 0.0]
shared_only = binomial_error(N, 0.0, c_large)
assert abs(independent - 0.00625) < 1e-10

# ---------- random sampling with skewed positive conductances ----------
rng = np.random.default_rng(12345)
trials = 20000
# four standard errors of an estimated standard deviation
sampling_tol = 4 / math.sqrt(2 * trials)
shape = 1 / s**2


def sample_column():
    return G * rng.gamma(shape, 1 / shape, size=(trials, N)).sum(axis=1)


def sampled_error(x):
    return np.std(x) / np.mean(x)


column = sample_column()
reference = sample_column()
shared_noise = rng.standard_normal(trials)
mc = {}
for c in (0.0, c_small, c_large):
    voltage = V0 * (1 + c * shared_noise)
    mc[c] = sampled_error(voltage * column)
    assert abs(mc[c] / predicted_error(N, s, c) - 1) < sampling_tol
voltage = V0 * (1 + c_large * shared_noise)
mc_ratio = sampled_error((voltage * column) / (voltage * reference))
ratio_error = math.sqrt(2) * s / math.sqrt(N)
assert abs(mc_ratio / ratio_error - 1) < sampling_tol

uniform_sum = rng.uniform(1 - s, 1 + s, size=(trials, N)).sum(axis=1)
uniform_error = s / math.sqrt(3 * N)
mc_uniform = sampled_error(uniform_sum)
assert abs(mc_uniform / uniform_error - 1) < sampling_tol

# ---------- crossover between independent and shared parts ----------
crossover = s**2 * (1 + c_small**2) / c_small**2
n_cross = round(crossover)
var_cross = binomial_error(n_cross, s, c_small)**2
assert abs(var_cross / (2 * c_small**2) - 1) < 1e-3  # N rounded to integer

# ---------- neglected: resistance of the column wire ----------
r_wire = 1.0        # ohm per cell
ladder = np.diag(np.full(N, 2 / r_wire + G))
ladder[-1, -1] = 1 / r_wire + G
ladder -= (np.eye(N, k=1) + np.eye(N, k=-1)) / r_wire
node = np.linalg.solve(ladder, np.full(N, G * V0))
wire_loss = 1 - G * np.sum(V0 - node) / S0
x_wire = N * math.sqrt(r_wire * G)
wire_loss_continuum = 1 - math.tanh(x_wire) / x_wire
# the continuum replaces discrete cells: difference of order r*G*N
assert abs(wire_loss - wire_loss_continuum) < r_wire * G * N
# the current collected by the sense amplifier equals the sum over cells
assert math.isclose(node[0] / r_wire, G * np.sum(V0 - node), rel_tol=1e-7)

# ---------- neglected: temperature, shared by all resistors ----------
temp_coeff = 1e-3   # per K
temp_rise = 60.0    # K
heat_shift = 1 / (1 + temp_coeff * temp_rise) - 1

# ---------- neglected: correlation between neighbouring cells ----------
corr_length = 4.0   # cells
index = np.arange(N)
corr = np.exp(-np.abs(index[:, None] - index[None, :]) / corr_length)
# sampled correlated cells test the variance factor from the pair sum
a = math.exp(-1 / corr_length)
factor = (N + 2 * sum((N - d) * a**d for d in range(1, N))) / N
neighbour_error = s * math.sqrt(factor / N)
correlated = rng.standard_normal((trials, N)) @ np.linalg.cholesky(corr).T
mc_neighbour = sampled_error((1 + s * correlated).sum(axis=1))
assert abs(mc_neighbour / neighbour_error - 1) < sampling_tol

# ---------- neglected: threshold spread through the channel ----------
gain = 1e-4         # A/V^2, transistor in its linear region
overdrive = 1.0     # V
vt_spread = 0.1     # V
R_channel = 1 / (gain * overdrive)
R_series = 1 / G - R_channel
points, weights = np.polynomial.hermite_e.hermegauss(9)
weights = weights / weights.sum()
current = V0 / (R_series + 1 / (gain * (overdrive - vt_spread * points)))
vt_error = relative_std(current, weights)
vt_linear = R_channel * G * vt_spread / overdrive
# linear sensitivity omits terms of relative size 4*(spread/overdrive)^2
assert abs(vt_error / vt_linear - 1) < 0.08

# ---------- neglected: thermal and shot noise, upper estimate ----------
bandwidth = 1e7     # Hz
T = 300.0           # K
noise = math.sqrt((4 * const.k * T * N * G + 2 * const.e * S0) * bandwidth)

# ---------- printed numbers ----------
print(f"cells N = {N}, sqrt(N) = {math.sqrt(N):.0f}")
print(f"read voltage = {V0:.2f} V, mean conductance = {G*1e6:.2f} uS")
print(f"mean cell current = {I0*1e9:.1f} nA")
print(f"nominal sum = {S0*1e6:.2f} uA")
print(f"independent spread of one cell = {100*s:.1f} %, {s*I0*1e9:.1f} nA")
print(f"independent: sum error = {100*independent:.4f} %")
print(f"independent: sum error = {independent*S0*1e6:.4f} uA")
print(f"independent: sum error = {independent*N:.2f} cell currents")
print(f"shared 10 % only: sum error = {100*shared_only:.4f} %")
print(f"shared 10 % only: sum error = {shared_only*S0*1e6:.4f} uA")
print(f"shared 10 % only: sum error = {shared_only*N:.2f} cell currents")
print(f"ratio shared/independent = {shared_only/independent:.2f}")
print("table: sum error in %, independent spread 10 % throughout")
print("     N   shared 0 %   shared 1 %  shared 10 %")
for n in sizes:
    print(f"{n:6d} {100*table[n, 0.0]:12.4f} {100*table[n, c_small]:12.4f}"
          f" {100*table[n, c_large]:12.4f}")
print(f"crossover for shared 1 %: N* = {crossover:.2f} cells")
print(f"sampling, {trials} columns, shared 0 %: {100*mc[0.0]:.3f} %")
print(f"sampling, shared 1 %: {100*mc[c_small]:.3f} %")
print(f"sampling, shared 10 %: {100*mc[c_large]:.3f} %")
print(f"sampling tolerance (relative) = {100*sampling_tol:.1f} %")
print(f"reference-column ratio: formula {100*ratio_error:.3f} %")
print(f"reference-column ratio: sampling {100*mc_ratio:.3f} %")
print(f"uniform within +-10 %: formula {100*uniform_error:.3f} %")
print(f"uniform within +-10 %: sampling {100*mc_uniform:.3f} %")
print("neglected effects:")
print(f"wire resistance = {r_wire:.1f} ohm per cell, x = {x_wire:.3f}")
print(f"wire: loss of sum, ladder = {100*wire_loss:.3f} %")
print(f"wire: loss of sum, continuum = {100*wire_loss_continuum:.3f} %")
print(f"wire: voltage at far end = {node[-1]*1e3:.2f} mV")
print(f"heating by {temp_rise:.0f} K at {100*temp_coeff:.1f} %/K:"
      f" shift of sum = {100*heat_shift:.2f} %")
print(f"neighbour correlation length = {corr_length:.0f} cells")
print(f"neighbour correlation: variance factor = {factor:.3f}")
print(f"neighbour correlation: sum error = {100*neighbour_error:.3f} %")
print(f"neighbour correlation: sampling = {100*mc_neighbour:.3f} %")
print(f"channel {R_channel/1e3:.1f} kohm, resistor {R_series/1e3:.1f} kohm")
print(f"overdrive {overdrive:.1f} V, threshold spread {vt_spread:.1f} V")
print(f"threshold: one-cell spread, quadrature = {100*vt_error:.4f} %")
print(f"threshold: one-cell spread, linear = {100*vt_linear:.4f} %")
print(f"noise bandwidth = {bandwidth/1e6:.0f} MHz, T = {T:.0f} K")
print(f"thermal and shot noise, upper estimate = {noise*1e9:.2f} nA,"
      f" {100*noise/S0:.4f} % of sum")
print("done: every assertion held")
```

Printed output:

```
cells N = 256, sqrt(N) = 16
read voltage = 0.10 V, mean conductance = 1.00 uS
mean cell current = 100.0 nA
nominal sum = 25.60 uA
independent spread of one cell = 10.0 %, 10.0 nA
independent: sum error = 0.6250 %
independent: sum error = 0.1600 uA
independent: sum error = 1.60 cell currents
shared 10 % only: sum error = 10.0000 %
shared 10 % only: sum error = 2.5600 uA
shared 10 % only: sum error = 25.60 cell currents
ratio shared/independent = 16.00
table: sum error in %, independent spread 10 % throughout
     N   shared 0 %   shared 1 %  shared 10 %
     1      10.0000      10.0504      14.1774
    16       2.5000       2.6927      10.3108
    64       1.2500       1.6008      10.0786
   256       0.6250       1.1793      10.0197
  1024       0.3125       1.0477      10.0049
crossover for shared 1 %: N* = 100.01 cells
sampling, 20000 columns, shared 0 %: 0.621 %
sampling, shared 1 %: 1.174 %
sampling, shared 10 %: 10.012 %
sampling tolerance (relative) = 2.0 %
reference-column ratio: formula 0.884 %
reference-column ratio: sampling 0.881 %
uniform within +-10 %: formula 0.361 %
uniform within +-10 %: sampling 0.361 %
neglected effects:
wire resistance = 1.0 ohm per cell, x = 0.256
wire: loss of sum, ladder = 2.141 %
wire: loss of sum, continuum = 2.129 %
wire: voltage at far end = 3.20 mV
heating by 60 K at 0.1 %/K: shift of sum = -5.66 %
neighbour correlation length = 4 cells
neighbour correlation: variance factor = 7.917
neighbour correlation: sum error = 1.759 %
neighbour correlation: sampling = 1.751 %
channel 10.0 kohm, resistor 990.0 kohm
overdrive 1.0 V, threshold spread 0.1 V
threshold: one-cell spread, quadrature = 0.1042 %
threshold: one-cell spread, linear = 0.1000 %
noise bandwidth = 10 MHz, T = 300 K
thermal and shot noise, upper estimate = 11.16 nA, 0.0436 % of sum
done: every assertion held
```
